**Linear tetrahedron weights and their errors for fcc phonons**

The program computes corner weights wᵢ = ⟨λᵢ δ(ω − Σλⱼeⱼ)⟩, where eⱼ are the corner frequencies of a tetrahedron and λⱼ its barycentric coordinates. The model is fcc with nearest-neighbour central springs, K = M = 1 and cubic constant 2. It asserts that frequency moments of the weights agree with direct volume quadrature, and that an isotropic acoustic cone gets a low-frequency coefficient too small by the factor 2/π. It also asserts the h² and h³ errors of a plane band crossing, the roughly N⁻⁴ convergence of the first moment, and the second-moment shortfall predicted from group speeds. Densities are compared with an N = 96 tetrahedron reference, whose cumulative mode number is asserted to agree with a direct count within 0.02 modes. At N = 32 the integrated absolute error is 0.028 modes for tetrahedra and 0.087 for Gaussian smearing at its best trial width. With σ fixed at 0.10, the Gaussian error settles near 0.334 modes, the error of broadening alone within the integration range 0 to 2.9, which omits the Gaussian tail above it.

## Check in Python

```python
"""Linear tetrahedron density of states (DOS) for phonons, tested on fcc.

Result under test: corner weights w_i = <lambda_i delta(w - sum lambda_j e_j)>
for a tetrahedron with corner frequencies e_j and barycentric coordinates
lambda_j; the errors caused by curvature, branch crossings and the acoustic
cone; and the convergence compared with Gaussian smearing.
Model: nearest-neighbour central springs, K = M = 1, cubic constant a = 2.
Frequencies are in sqrt(K/M), wavevectors in 2/a; total DOS holds 3 modes.
"""
from itertools import permutations, product
import numpy as np

# Each entry: frequency interval, two numerator corners, three cut edges.
TRIANGLES = (
    (0, (0, 0), ((0, 1), (0, 2), (0, 3))),
    (1, (0, 3), ((0, 2), (0, 3), (1, 3))),
    (1, (1, 2), ((0, 2), (1, 2), (1, 3))),
    (2, (3, 3), ((0, 3), (1, 3), (2, 3))),
)
ALL_PATHS = tuple(permutations(range(3)))
ONE_PATH = ((0, 1, 2),)
MESH_BASIS = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]], float)
BONDS = np.array([r for r in product((-1, 0, 1), repeat=3)
                  if np.dot(r, r) == 2], float)
PROJECTORS = np.einsum('ri,rj->rij', BONDS, BONDS) / 2


def corner_weights(e, w):
    """Weights for rows of ascending corner frequencies e at frequency w."""
    out = np.zeros_like(e)
    for interval, (p, r), edges in TRIANGLES:
        rows = np.flatnonzero((e[:, interval] <= w) & (w < e[:, interval + 1]))
        s = e[rows]
        density = 3 * np.abs(w - s[:, p]) * np.abs(w - s[:, r])
        centroid = np.zeros_like(s)
        for i, j in edges:
            gap = s[:, j] - s[:, i]
            density = density / gap
            t = (w - s[:, i]) / gap
            centroid[:, i] += (1 - t) / 3
            centroid[:, j] += t / 3
        out[rows] += density[:, None] * centroid
    return out


def tetra_corners(freq, paths):
    """Corner values; array axes are path, mesh (3), branch, corner."""
    result = []
    for path in paths:
        corner = [freq]
        for axis in path:
            corner.append(np.roll(corner[-1], -1, axis))
        result.append(np.stack(corner, axis=-1))
    return np.array(result)


def tetra_dos(freq, grid, paths=ONE_PATH):
    corners = tetra_corners(freq, paths)
    count = corners.size // (4 * freq.shape[-1])
    e = np.sort(corners.reshape(-1, 4), axis=1)
    e = e[np.argsort(e[:, 0])]
    first = e[:, 0].copy()
    reach = np.max(e[:, 3] - e[:, 0])
    dos = []
    for w in grid:
        lo = np.searchsorted(first, w - reach)
        hi = np.searchsorted(first, w, side='right')
        dos.append(corner_weights(e[lo:hi], w).sum() / count)
    return np.array(dos)


def dynamical_matrix(q):
    return np.tensordot(2 * np.sin(q @ BONDS.T / 2)**2, PROJECTORS, axes=1)


def frequencies(q):
    return np.sqrt(np.maximum(np.linalg.eigvalsh(dynamical_matrix(q)), 0))


def second_moment(corners):
    """Mean over tetrahedra of the squared linear interpolant, all branches."""
    square = (np.sum(corners**2, -1) + np.sum(corners, -1)**2) / 20
    return square.sum(-1).mean()


# Single tetrahedron: frequency moments against direct volume quadrature.
e_demo = np.array([[1.0, 1.2, 1.5, 2.0]])
w_demo = 1.3
weights_demo = corner_weights(e_demo, w_demo)[0]
x, gx = np.polynomial.legendre.leggauss(8)
x, gx = (x + 1) / 2, gx / 2
u, v, t = np.meshgrid(x, x, x, indexing='ij')
lam = np.array([1 - u, u * (1 - v), u * v * (1 - t), u * v * t])
measure = 6 * u**2 * v * np.einsum('i,j,k->ijk', gx, gx, gx)
field = np.tensordot(e_demo[0], lam, axes=1)
moment_error = 0.0
for power in range(4):
    direct = np.sum(lam * field**power * measure, axis=(1, 2, 3))
    from_weights = np.zeros(4)
    for a, b in zip(e_demo[0][:-1], e_demo[0][1:]):
        for node, g in zip(a + (b - a) * x, (b - a) * gx):
            from_weights += g * node**power * corner_weights(e_demo, node)[0]
    moment_error = max(moment_error, np.max(np.abs(direct - from_weights)))
assert moment_error < 1e-11

# Isotropic cone on the same mesh geometry, in units of 2 pi/(a N).
half = 14
index = np.arange(-half, half)
n_vec = np.stack(np.meshgrid(index, index, index, indexing='ij'), -1)
radius = np.linalg.norm(n_vec @ MESH_BASIS, axis=-1)[..., None]
cone_volume = 4 * (2 * half)**3
cone_ratio = (tetra_dos(radius, [1.0], ALL_PATHS)[0] * cone_volume
              / (4 * np.pi))
assert abs(cone_ratio - 2 / np.pi) < 1e-10
radii = 8 + 8 * (np.arange(200) + 0.5) / 200
window = np.sin(np.pi * (radii - 8) / 8)**2
excess = (tetra_dos(radius, radii, ALL_PATHS) * cone_volume
          - 4 * np.pi * radii**2)
cone_offset = np.sum(window * excess) / np.sum(window)
assert abs(cone_offset / (-4 * np.pi / 3) - 1) < 0.04

# Two linear branches crossing on a plane: followed versus sorted branches.
branch_error, square_error = [], []
square_exact = 2 * (1 + 0.5 + 1 / 12) + 0.5 * (1 / 9)
upper_exact = 1.25 + 0.5 * (5 / 18)
for n in (8, 16):
    axis = np.linspace(0, 1, n + 1)
    X, Y, Z = np.meshgrid(axis, axis, axis, indexing='ij')
    mean, split = 1 + Y / 2, X - 1 / 3
    followed = np.stack([mean - split / 2, mean + split / 2], -1)
    tracked = tetra_corners(followed, ALL_PATHS)[:, :n, :n, :n]
    ordered = tetra_corners(np.sort(followed, -1), ALL_PATHS)[:, :n, :n, :n]
    assert abs(second_moment(tracked) - square_exact) < 1e-12
    branch_error.append(ordered[..., 1, :].mean() - upper_exact)
    square_error.append(second_moment(ordered) - square_exact)
branch_order = np.log2(branch_error[0] / branch_error[1])
square_order = np.log2(square_error[0] / square_error[1])
assert min(branch_error + square_error) > 0
assert abs(branch_order - 2) < 1e-6 and abs(square_order - 3) < 1e-6

# fcc frequencies: coarser meshes are subsets of the reference mesh.
N_REF = 96
index = np.arange(N_REF)
n_vec = np.stack(np.meshgrid(index, index, index, indexing='ij'), -1)
q_ref = (n_vec.reshape(-1, 3) @ MESH_BASIS) * np.pi / N_REF
omega_ref = frequencies(q_ref).reshape(N_REF, N_REF, N_REF, 3)
del q_ref, n_vec


def mesh(n):
    s = N_REF // n
    return np.ascontiguousarray(omega_ref[::s, ::s, ::s])


step = 0.01
grid = (np.arange(290) + 0.5) * step
g_ref = tetra_dos(omega_ref, grid)
counts = np.histogram(omega_ref, bins=290, range=(0, 2.9))[0] / N_REF**3
count_gap = np.max(np.abs(np.cumsum(counts) - np.cumsum(g_ref) * step))
assert count_gap < 0.02
sample = grid[5::20]
assert np.allclose(tetra_dos(mesh(8), sample),
                   tetra_dos(mesh(8), sample, ALL_PATHS), atol=1e-7)

# Degeneracies occupy lines, so their share of mesh points falls as N^-2.
degenerate = {}
for n in (16, 32):
    gaps = np.diff(mesh(n), axis=-1).min(axis=-1)
    degenerate[n] = np.mean(gaps < 1e-7)
assert 3 < degenerate[16] / degenerate[32] < 5

# First moment: mesh mean; second moment: deficit from squared group speeds.
means = {n: mesh(n).sum(-1).mean() for n in (12, 24, 48)}
mean_order = np.log2(abs((means[12] - means[24]) / (means[24] - means[48])))
assert abs(mean_order - 4) < 0.3
deficit = 12 - second_moment(tetra_corners(mesh(48), ONE_PATH))
k = np.arange(24)
k_vec = np.stack(np.meshgrid(k, k, k, indexing='ij'), -1).reshape(-1, 3)
q_shift = (k_vec + [0.37, 0.21, 0.43]) @ MESH_BASIS * np.pi / 24
speed2 = 0.0
for direction in np.eye(3):
    dq = 1e-4 * direction
    slope = (frequencies(q_shift + dq) - frequencies(q_shift - dq)) / 2e-4
    speed2 += np.mean(np.sum(slope**2, axis=1))
deficit_formula = np.pi**2 / (3 * 48**2) * speed2
assert abs(deficit / deficit_formula - 1) < 0.03

# Debye coefficient from sound speeds, and its tetrahedron counterpart.
cos_t, g_t = np.polynomial.legendre.leggauss(48)
phi = 2 * np.pi * (np.arange(96) + 0.5) / 96
C, P = np.meshgrid(cos_t, phi, indexing='ij')
R = np.sqrt(1 - C**2)
directions = np.stack([R * np.cos(P), R * np.sin(P), C], -1).reshape(-1, 3)
speeds = frequencies(1e-3 * directions) / 1e-3
solid = np.repeat(g_t, 96) * 2 * np.pi / 96
angular = np.sum(solid[:, None] / speeds**3)
debye = angular / (4 * np.pi**3)
c100 = frequencies(np.array([[1e-3, 0, 0]]))[0] / 1e-3
c111 = frequencies(1e-3 * np.ones((1, 3)) / np.sqrt(3))[0] / 1e-3
debye_limit = 8 * np.sum(1 / (c111**2 * c100)) / angular
debye_ratio = {}
for n in (8, 16, 32):
    omega = mesh(n)
    low = 0.5 * omega[omega > 1e-5].min()
    debye_ratio[n] = tetra_dos(omega, [low])[0] / (debye * low**2)
assert abs(debye_ratio[32] / debye_limit - 1) < 0.01


# Gaussian smearing, with narrow bins used only to speed up the mode sum.
def gaussian(points, centres, sigma):
    z = (points[:, None] - centres[None, :]) / sigma
    return np.exp(-z**2 / 2) / (sigma * np.sqrt(2 * np.pi))


def smeared_dos(omega, sigma):
    hist, edges = np.histogram(omega, bins=2900, range=(0, 2.9))
    centres = (edges[1:] + edges[:-1]) / 2
    return gaussian(grid, centres, sigma) @ hist / omega.shape[0]**3


def distance(g1, g2):
    return np.sum(np.abs(g1 - g2)) * step


widths = np.geomspace(0.015, 0.30, 25)
fixed = 0.10
broadened = gaussian(grid, grid, fixed) @ g_ref * step
broadening_error = distance(broadened, g_ref)
tet_error, best_error, best_width = {}, {}, {}
fixed_error, sampling_error = {}, {}
for n in (8, 16, 32):
    omega = mesh(n)
    g_tet = tetra_dos(omega, grid)
    tet_error[n] = distance(g_tet, g_ref)
    trials = [distance(smeared_dos(omega, s), g_ref) for s in widths]
    best = int(np.argmin(trials))
    best_error[n], best_width[n] = trials[best], widths[best]
    g_fixed = smeared_dos(omega, fixed)
    fixed_error[n] = distance(g_fixed, g_ref)
    sampling_error[n] = distance(g_fixed, broadened)
first_moment = np.sum(grid * g_tet) * step
mesh_mean = mesh(32).sum(-1).mean()
assert abs(first_moment - mesh_mean) < 5e-3
tet_order = np.log2(tet_error[8] / tet_error[32]) / 2
best_order = np.log2(best_error[8] / best_error[32]) / 2
assert tet_order > 1.3
assert all(tet_error[n] < best_error[n] for n in (16, 32))
assert sampling_error[32] < 0.15 * fixed_error[32]
low_index = 20
g_best = smeared_dos(mesh(32), best_width[32])

print("Units: frequency sqrt(K/M); DOS 1/sqrt(K/M); a = 2")
print("Demo corners:", e_demo[0], " frequency:", w_demo)
print("Demo corner weights:", np.round(weights_demo, 6))
print(f"Demo DOS (sum of weights): {weights_demo.sum():.6f}")
print(f"Largest weight-moment error: {moment_error:.1e}")
print(f"Isotropic cone, DOS ratio at Gamma: {cone_ratio:.6f}")
print(f"Value of 2/pi: {2 / np.pi:.6f}")
print(f"Cone offset far from Gamma (mesh units): {cone_offset:.4f}")
print(f"Predicted offset -4 pi/3: {-4 * np.pi / 3:.4f}")
for i, n in enumerate((8, 16)):
    print(f"Plane crossing n={n}: upper-branch mean error "
          f"{branch_error[i]:.3e}, second-moment error {square_error[i]:.3e}")
print(f"Plane crossing orders: {branch_order:.3f}, {square_order:.3f}")
for n in (16, 32):
    print(f"fcc N={n}: degenerate mesh-point fraction {degenerate[n]:.5f}")
for n in (12, 24, 48):
    print(f"fcc N={n}: mean sum of frequencies {means[n]:.8f}")
print(f"First-moment convergence order: {mean_order:.3f}")
print(f"N=32 first moment from DOS: {first_moment:.5f}")
print(f"N=32 first moment from mesh mean: {mesh_mean:.5f}")
print(f"Mean summed squared group speed (a=2): {speed2:.4f}")
print(f"N=48 second-moment deficit: {deficit:.6f}")
print(f"N=48 deficit from group speeds: {deficit_formula:.6f}")
print("Sound speeds [100] (a=2):", np.round(c100, 5))
print("Sound speeds [111] (a=2):", np.round(c111, 5))
print(f"Exact-model Debye coefficient g/w^2: {debye:.5f}")
for n in (8, 16, 32):
    print(f"fcc N={n}: tetrahedron/Debye coefficient {debye_ratio[n]:.5f}")
print(f"Fine-mesh limit of this ratio: {debye_limit:.5f}")
print(f"Reference mesh N: {N_REF}; frequency step: {step}")
print(f"Reference DOS integral: {g_ref.sum() * step:.5f} modes")
print(f"Largest cumulative gap to mode count: {count_gap:.5f} modes")
print("Integrated absolute DOS errors, in modes:")
for n in (8, 16, 32):
    print(f"N={n}: tetrahedron {tet_error[n]:.4f}, best Gaussian "
          f"{best_error[n]:.4f} at sigma {best_width[n]:.4f}")
print(f"Mean orders N=8 to 32: tetrahedron {tet_order:.2f}, "
      f"best Gaussian {best_order:.2f}")
for n in (8, 16, 32):
    print(f"N={n}, sigma={fixed:.2f}: total error {fixed_error[n]:.4f}, "
          f"sampling part {sampling_error[n]:.4f}")
print(f"Pure broadening error, sigma={fixed:.2f}: {broadening_error:.4f}")
print(f"Low-frequency comparison at w={grid[low_index]:.3f}:")
print(f"Debye {debye * grid[low_index]**2:.5f}, "
      f"reference {g_ref[low_index]:.5f}")
print(f"N=32 tetrahedron {g_tet[low_index]:.5f}, "
      f"best Gaussian {g_best[low_index]:.5f}")
print("OK")
```

Running it gives:

```
Units: frequency sqrt(K/M); DOS 1/sqrt(K/M); a = 2
Demo corners: [1.  1.2 1.5 2. ]  frequency: 1.3
Demo corner weights: [0.644167 0.716319 0.470556 0.243958]
Demo DOS (sum of weights): 2.075000
Largest weight-moment error: 2.0e-15
Isotropic cone, DOS ratio at Gamma: 0.636620
Value of 2/pi: 0.636620
Cone offset far from Gamma (mesh units): -4.1821
Predicted offset -4 pi/3: -4.1888
Plane crossing n=8: upper-branch mean error 1.736e-03, second-moment error 1.447e-04
Plane crossing n=16: upper-branch mean error 4.340e-04, second-moment error 1.808e-05
Plane crossing orders: 2.000, 3.000
fcc N=16: degenerate mesh-point fraction 0.04492
fcc N=32: degenerate mesh-point fraction 0.01196
fcc N=12: mean sum of frequencies 5.78482966
fcc N=24: mean sum of frequencies 5.78503448
fcc N=48: mean sum of frequencies 5.78504712
First-moment convergence order: 4.018
N=32 first moment from DOS: 5.78452
N=32 first moment from mesh mean: 5.78504
Mean summed squared group speed (a=2): 1.0688
N=48 second-moment deficit: 0.001520
N=48 deficit from group speeds: 0.001526
Sound speeds [100] (a=2): [1.      1.      1.41421]
Sound speeds [111] (a=2): [0.8165  0.8165  1.63299]
Exact-model Debye coefficient g/w^2: 0.34517
fcc N=8: tetrahedron/Debye coefficient 0.65934
fcc N=16: tetrahedron/Debye coefficient 0.62206
fcc N=32: tetrahedron/Debye coefficient 0.61312
Fine-mesh limit of this ratio: 0.61017
Reference mesh N: 96; frequency step: 0.01
Reference DOS integral: 3.00001 modes
Largest cumulative gap to mode count: 0.00169 modes
Integrated absolute DOS errors, in modes:
N=8: tetrahedron 0.3358, best Gaussian 0.4026 at sigma 0.0861
N=16: tetrahedron 0.1122, best Gaussian 0.1954 at sigma 0.0461
N=32: tetrahedron 0.0281, best Gaussian 0.0874 at sigma 0.0247
Mean orders N=8 to 32: tetrahedron 1.79, best Gaussian 1.10
N=8, sigma=0.10: total error 0.4070, sampling part 0.1590
N=16, sigma=0.10: total error 0.3362, sampling part 0.0107
N=32, sigma=0.10: total error 0.3348, sampling part 0.0018
Pure broadening error, sigma=0.10: 0.3342
Low-frequency comparison at w=0.205:
Debye 0.01451, reference 0.01450
N=32 tetrahedron 0.01331, best Gaussian 0.01183
OK
```
